# Tunnelling leakage of high-permittivity gate dielectrics at equal capacitance: verification in Python

```python
"""
Result under test: at fixed equivalent oxide thickness (EOT) the low-voltage
tunnelling exponent of a gate dielectric is proportional to kappa*sqrt(m*phi).
With finite voltage and thermal electrons the complete exponent is
    G = min over E of [ E/kT + S(E) ],   0 <= E <= phi,
which ranks HfO2, Al2O3, Si3N4, SiO2, TiO2 from least to most leaky.

Symbols: kappa = relative permittivity, phi = barrier height above the electron
(eV), m = tunnelling mass (free-electron masses), t = physical thickness (nm),
V = voltage across the dielectric (V), S = WKB exponent, E = energy (eV).
Material inputs are rough literature-size values, not results.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson

# 2*m_e/hbar^2 in 1/(eV nm^2), and thermal energy in eV
WAVE = 2 * const.m_e * const.e / const.hbar**2 * 1e-18
TEMPERATURE = 300.0
KT = const.k * TEMPERATURE / const.e
KAPPA_OX = 3.9
EOT = 1.0
VOLTAGE = 0.5
KINETIC = 0.1          # kinetic energy in the emitting electrode, eV
ELECTRODE_MASS = 1.0

# name: (kappa, phi in eV, mass)
MATERIALS = {
    "SiO2": (3.9, 3.1, 0.5),
    "Si3N4": (7.0, 2.4, 0.5),
    "Al2O3": (9.0, 2.8, 0.3),
    "HfO2": (22.0, 1.5, 0.15),
    "TiO2": (80.0, 0.1, 1.0),
}


def thickness(kappa, eot=EOT):
    return kappa * eot / KAPPA_OX


def flat_exponent(phi, mass, t):
    return 2 * t * np.sqrt(WAVE * mass * phi)


def biased_exponent(phi, mass, t, volt):
    """Closed WKB exponent of a trapezoidal or triangular barrier."""
    far_end = np.maximum(phi - volt, 0.0)
    return 4 * t * np.sqrt(WAVE * mass) / (3 * volt) * (phi**1.5 - far_end**1.5)


def complete_exponent(phi, mass, t, volt):
    """Smallest thermal cost plus tunnelling cost, found by a scan."""
    energy = np.linspace(0.0, phi, 20001)
    left = np.maximum(phi - energy, 0.0)
    if volt == 0:
        cost = flat_exponent(left, mass, t)
    else:
        cost = biased_exponent(left, mass, t, volt)
    total = energy / KT + cost
    best = np.argmin(total)
    return total[best], energy[best]


def transmission(energy, phi, mass, t, volt, slices=600):
    """Schroedinger transmission, propagated from the collector backwards."""
    energy = np.atleast_1d(np.asarray(energy, dtype=float))
    k_in = np.sqrt(WAVE * ELECTRODE_MASS * (KINETIC + energy))
    k_out = np.sqrt(WAVE * ELECTRODE_MASS * (KINETIC + energy + volt))
    psi = np.ones(energy.size, dtype=complex)
    flux = 1j * k_out / ELECTRODE_MASS       # derivative divided by mass
    h = t / slices
    for j in range(slices - 1, -1, -1):
        barrier = phi - volt * (j + 0.5) / slices
        q = np.sqrt(WAVE * mass * (barrier - energy) + 1e-12j)
        ch, sh = np.cosh(q * h), np.sinh(q * h)
        psi, flux = (psi * ch - mass * flux * sh / q,
                     flux * ch - psi * q * sh / mass)
    incident = 0.5 * (psi + flux * ELECTRODE_MASS / (1j * k_in))
    return k_out / k_in / np.abs(incident)**2


def solved_thermal_exponent(phi, mass, t, volt):
    """Minus log of the Boltzmann average of the solved transmission."""
    energy = np.linspace(0.0, 0.9, 1801)
    trans = transmission(energy, phi, mass, t, volt)
    return -np.log(simpson(trans * np.exp(-energy / KT) / KT, x=energy))


def poisson_share(kappa, t, depth=2.0, kappa_semi=11.7, cells=20):
    """Voltage share of the dielectric in series with a semiconductor layer."""
    bond = np.r_[np.full(cells, kappa * cells / t),
                 np.full(cells, kappa_semi * cells / depth)]
    n = 2 * cells - 1
    matrix = np.diag(bond[:-1] + bond[1:])
    matrix -= np.diag(bond[1:-1], 1) + np.diag(bond[1:-1], -1)
    source = np.zeros(n)
    source[0] = bond[0]                      # 1 V at the gate, 0 V at the back
    potential = np.linalg.solve(matrix, source)
    return 1.0 - potential[cells - 1]


# Equal EOT gives equal dielectric voltage; equal physical thickness does not.
shares = [poisson_share(k, thickness(k)) for k, _, _ in MATERIALS.values()]
share_formula = (EOT / KAPPA_OX) / (EOT / KAPPA_OX + 2.0 / 11.7)
assert np.allclose(shares, share_formula, rtol=1e-9)
same_t_shares = [poisson_share(k, EOT) for k, _, _ in MATERIALS.values()]
assert max(same_t_shares) - min(same_t_shares) > 0.1

results = {}
flat_errors, bias_errors = [], []
for name, (kappa, phi, mass) in MATERIALS.items():
    t = thickness(kappa)
    merit = kappa * np.sqrt(mass * phi)
    s_flat = flat_exponent(phi, mass, t)
    s_bias = biased_exponent(phi, mass, t, VOLTAGE)

    # Closed barrier formula against quadrature over the forbidden region.
    end = t * min(1.0, phi / VOLTAGE)
    area = quad(lambda x: 2 * np.sqrt(
        WAVE * mass * max(phi - VOLTAGE * x / t, 0.0)), 0, end)[0]
    assert abs(area / s_bias - 1) < 1e-6

    # Growth of -log(transmission) with EOT against the merit-figure law.
    t_a, t_b = thickness(kappa, 1.0), thickness(kappa, 1.2)
    growth = np.log(transmission(0, phi, mass, t_a, 0.0)[0]
                    / transmission(0, phi, mass, t_b, 0.0)[0]) / 0.2
    law = 2 * np.sqrt(WAVE) / KAPPA_OX * merit
    flat_errors.append(abs(growth / law - 1))
    if phi > VOLTAGE:
        growth = np.log(transmission(0, phi, mass, t_a, VOLTAGE)[0]
                        / transmission(0, phi, mass, t_b, VOLTAGE)[0]) / 0.2
        bias_errors.append(abs(growth / (s_bias / EOT) - 1))

    # At zero voltage the cheapest path is at one end of the energy range.
    g_zero, _ = complete_exponent(phi, mass, t, 0.0)
    assert abs(g_zero - min(s_flat, phi / KT)) < 1e-8

    g_bias, e_best = complete_exponent(phi, mass, t, VOLTAGE)
    solved = solved_thermal_exponent(phi, mass, t, VOLTAGE)
    # The difference is the log of a prefactor of order one.
    assert abs(solved - g_bias) < 1.5
    results[name] = dict(t=t, merit=merit, root=np.sqrt(mass * phi),
                         flat=s_flat, bias=s_bias, ceiling=phi / KT,
                         g=g_bias, e=e_best, solved=solved)

assert max(flat_errors) < 1e-4
assert max(bias_errors) < 0.01   # higher WKB orders are left out of the law

ranking = sorted(results, key=lambda n: -results[n]["g"])
solved_ranking = sorted(results, key=lambda n: -results[n]["solved"])
merit_ranking = sorted(results, key=lambda n: -results[n]["merit"])
assert ranking == ["HfO2", "Al2O3", "Si3N4", "SiO2", "TiO2"]
assert solved_ranking == ranking
assert merit_ranking[0] == "TiO2"

# TiO2 stays last for a larger offset and for light or heavy masses.
trial_phi = 0.2
trial_masses = (0.3, 1.0, 3.0)
trial = [solved_thermal_exponent(trial_phi, m, results["TiO2"]["t"], VOLTAGE)
         for m in trial_masses]
assert max(trial) < results["SiO2"]["solved"]

print(f"EOT {EOT:.1f} nm; dielectric voltage {VOLTAGE:.1f} V; "
      f"temperature {TEMPERATURE:.0f} K; kT {KT:.5f} eV")
print(f"2*sqrt(2 m_e)/hbar = {2*np.sqrt(WAVE):.3f} per nm per sqrt(eV)")
print(f"electrode: kinetic energy {KINETIC:.1f} eV, mass {ELECTRODE_MASS:.1f} m_e")
print(f"Poisson test: dielectric share of voltage {shares[0]:.4f} at equal EOT")
print(f"  at equal thickness 1 nm: {min(same_t_shares):.3f} "
      f"to {max(same_t_shares):.3f}")
print("Rough inputs: kappa, phi (eV), mass (m_e); then thickness (nm), field (V/nm)")
for name, (kappa, phi, mass) in MATERIALS.items():
    r = results[name]
    print(f"  {name:6s}{kappa:6.1f}{phi:6.1f}{mass:7.2f}{r['t']:9.3f}"
          f"{VOLTAGE/r['t']:9.4f}")
print("sqrt(m phi) and kappa*sqrt(m phi) (sqrt(eV)); flat-barrier exponent S0")
for name, r in results.items():
    print(f"  {name:6s}{r['root']:8.3f}{r['merit']:8.2f}{r['flat']:8.2f}")
print("Exponents at voltage: S(E=0), ceiling phi/kT, complete G; best E (eV)")
for name, r in results.items():
    print(f"  {name:6s}{r['bias']:8.2f}{r['ceiling']:8.2f}{r['g']:8.2f}"
          f"{r['e']:9.4f}")
print("Solved -log(thermal transmission), and its excess over G")
for name, r in results.items():
    print(f"  {name:6s}{r['solved']:8.2f}{r['solved']-r['g']:8.2f}")
print("Relative to SiO2: log10 of exp(-G) ratio; slope of ln(m phi) on ln(kappa)")
k0, p0, m0 = MATERIALS["SiO2"]
for name, (kappa, phi, mass) in list(MATERIALS.items())[1:]:
    decades = (results["SiO2"]["g"] - results[name]["g"]) / np.log(10)
    slope = np.log(mass * phi / (m0 * p0)) / np.log(kappa / k0)
    print(f"  {name:6s}{decades:8.2f}{slope:8.2f}")
print("Mass-ratio change that would exchange neighbours (factor)")
for upper, lower in zip(ranking[:3], ranking[1:4]):
    factor = (results[upper]["bias"] / results[lower]["bias"])**2
    print(f"  {upper} / {lower}: {factor:.2f}")
print(f"TiO2 offset needed to pass SiO2: above {KT*results['SiO2']['g']:.3f} eV")
print(f"TiO2 trial, offset {trial_phi:.1f} eV: solved exponent by mass (m_e)")
print("  " + "; ".join(f"{m:.1f}: {x:.2f}" for m, x in zip(trial_masses, trial)))
print(f"largest slope error: flat {max(flat_errors):.1e}, "
      f"biased {max(bias_errors):.1e} (relative)")
print("ranking by kappa*sqrt(m phi): " + " > ".join(merit_ranking))
print("ranking by complete exponent: " + " > ".join(ranking))
print("no test failed")
```

It prints:

```
EOT 1.0 nm; dielectric voltage 0.5 V; temperature 300 K; kT 0.02585 eV
2*sqrt(2 m_e)/hbar = 10.246 per nm per sqrt(eV)
electrode: kinetic energy 0.1 eV, mass 1.0 m_e
Poisson test: dielectric share of voltage 0.6000 at equal EOT
  at equal thickness 1 nm: 0.068 to 0.600
Rough inputs: kappa, phi (eV), mass (m_e); then thickness (nm), field (V/nm)
  SiO2     3.9   3.1   0.50    1.000   0.5000
  Si3N4    7.0   2.4   0.50    1.795   0.2786
  Al2O3    9.0   2.8   0.30    2.308   0.2167
  HfO2    22.0   1.5   0.15    5.641   0.0886
  TiO2    80.0   0.1   1.00   20.513   0.0244
sqrt(m phi) and kappa*sqrt(m phi) (sqrt(eV)); flat-barrier exponent S0
  SiO2     1.245    4.86   12.76
  Si3N4    1.095    7.67   20.15
  Al2O3    0.917    8.25   21.67
  HfO2     0.474   10.44   27.42
  TiO2     0.316   25.30   66.47
Exponents at voltage: S(E=0), ceiling phi/kT, complete G; best E (eV)
  SiO2     12.23  119.91   12.23   0.0000
  Si3N4    19.06   92.84   19.06   0.0000
  Al2O3    20.67  108.31   20.67   0.0000
  HfO2     24.99   58.02   24.99   0.0000
  TiO2      8.86    3.87    3.76   0.0915
Solved -log(thermal transmission), and its excess over G
  SiO2     12.53    0.30
  Si3N4    19.04   -0.02
  Al2O3    21.27    0.59
  HfO2     25.32    0.33
  TiO2      2.97   -0.79
Relative to SiO2: log10 of exp(-G) ratio; slope of ln(m phi) on ln(kappa)
  Si3N4    -2.97   -0.44
  Al2O3    -3.67   -0.73
  HfO2     -5.54   -1.12
  TiO2      3.68   -0.91
Mass-ratio change that would exchange neighbours (factor)
  HfO2 / Al2O3: 1.46
  Al2O3 / Si3N4: 1.18
  Si3N4 / SiO2: 2.43
TiO2 offset needed to pass SiO2: above 0.316 eV
TiO2 trial, offset 0.2 eV: solved exponent by mass (m_e)
  0.3: 5.75; 1.0: 6.98; 3.0: 7.95
largest slope error: flat 1.8e-06, biased 1.1e-04 (relative)
ranking by kappa*sqrt(m phi): TiO2 > HfO2 > Al2O3 > Si3N4 > SiO2
ranking by complete exponent: HfO2 > Al2O3 > Si3N4 > SiO2 > TiO2
no test failed
```
